# The s–p contact element of $\gamma_5$ in a heavy atom

Someone who computes the parity-violating mixing in cesium has to decide how much machinery to spend on the region near the nucleus. A nonrelativistic code with a point nucleus and a delta-function operator is the cheap choice. A four-component code with a finite nucleus, and a grid or basis that resolves a few femtometres, is the expensive one. The choice hangs on how much relativity changes the matrix element of the weak electron–nucleus interaction between an $s_{1/2}$ and a $p_{1/2}$ state, and on how strongly that change depends on the nuclear radius. For cesium the change is a factor of about 3 (about 2.7 at fixed level frequencies), the point-nucleus Dirac limit diverges, and a 1 % change of radius moves the result by about 0.18 %. The cheap choice therefore fails and the nucleus must be finite, but its radius need not be known precisely. The closed formula behind these statements also serves as a check, good to 10–20 %, on a one-electron calculation in a local potential for a heavy alkali-like atom; many-body effects lie outside it.

Hartree atomic units are used, so $c=1/\alpha$. The nuclear-spin-independent weak interaction is

$$H_W=-\frac{G_FQ_W}{2\sqrt2}\,\rho(r)\,\gamma_5,\qquad \int\rho\,d^3r=1,\qquad \gamma_5=\begin{pmatrix}0&1\\1&0\end{pmatrix},$$

with $Q_W=-N+Z(1-4\sin^2\theta_W)$ at tree level. The overall sign is tied to the sign conventions for $\gamma_5$ and the states, so the object of interest is the modulus of $M=\langle p_{1/2}|\gamma_5\rho|s_{1/2}\rangle$. The scaling has to be stated with care. It is $M$ that grows as $Z^2R$, with $R$ the relativistic factor. The element of $H_W$ grows as $Z^2Q_WR$, roughly $Z^3R$, because $Q_W\approx-N$ rises with $Z$. Both hold for a valence electron of a neutral atom at fixed binding energy.

## Back of the envelope

The matrix $\gamma_5$ connects the upper component $\varphi$ of one state with the lower component $\chi$ of the other. Nonrelativistically $\chi\approx\boldsymbol\sigma\cdot\mathbf p\,\varphi/2c$, so

$$M\approx\frac{\alpha}{2}\int\rho\left[\varphi_p^\dagger\,\boldsymbol\sigma\cdot\mathbf p\,\varphi_s+(\boldsymbol\sigma\cdot\mathbf p\,\varphi_p)^\dagger\varphi_s\right]d^3r .$$

On a small nucleus $\varphi_p$ vanishes and the first term drops out. What is left is of order $\alpha\,|\nabla\varphi_p(0)|\,|\varphi_s(0)|$.

A penetrating valence electron returns to the nucleus with radial frequency $\omega\sim\nu^{-3}$, where $E=-1/2\nu^2$ and $\nu$ is of order unity whatever $Z$ is. In the innermost region, of size $1/Z$, it feels the bare charge and moves with speed $\sim Z$, so it spends a time $\sim Z^{-2}$ there on each pass. The probability of finding it there is $\sim\omega/Z^2$, the volume is $\sim Z^{-3}$, and the density is $\sim Z\omega$. This applies to $s$ and $p$ alike at $r\sim1/Z$. The $p$ function falls to zero over the distance $1/Z$, so its gradient is $\sim Z\sqrt{Z\omega_p}$, and

$$|M|\sim\alpha\cdot Z\sqrt{Z\omega_p}\cdot\sqrt{Z\omega_s}=\alpha Z^2\sqrt{\omega_s\omega_p}.$$

In the Dirac theory the density of a $j=1/2$ state behaves near a point charge as $(2Zr)^{2\gamma-2}$ with $\gamma=\sqrt{1-a^2}$, $a=Z\alpha$. The growth is cut off at the nuclear radius $R_N$. With $t=2ZR_N$ the enhancement is about $t^{-a^2}=\exp[a^2\ln(1/t)]$. For cesium $a^2=0.161$ and $\ln(1/t)=4.35$; the exponent is 0.70 and the enhancement is about 2. The envelope misses the numerical coefficient and a further factor 1.39 in $R$.

## Radial equations and the angular reduction

With the rest energy removed, the Dirac equation in a central potential $V$ reads $c\,\boldsymbol\sigma\cdot\mathbf p\,\chi=(E-V)\varphi$ and $c\,\boldsymbol\sigma\cdot\mathbf p\,\varphi=(E-V+2c^2)\chi$. Write

$$\varphi=\frac{P(r)}{r}\Omega_{\kappa m},\qquad \chi=\frac{iQ(r)}{r}\Omega_{-\kappa m},$$

with $\kappa=-1$ for $s_{1/2}$, $\kappa=+1$ for $p_{1/2}$, real $P,Q$ and $\int(P^2+Q^2)dr=1$. For $m=1/2$, in the Condon–Shortley convention, $\Omega_{-1}=(1,0)^T/\sqrt{4\pi}$ and $\Omega_{+1}=(-\sqrt{1/3}\,Y_{10},\sqrt{2/3}\,Y_{11})^T=-(\cos\theta,\sin\theta\,e^{i\phi})^T/\sqrt{4\pi}$. The first column of $\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}$ is $(\cos\theta,\sin\theta\,e^{i\phi})^T$, so $\sigma_r\Omega_{-1}=-\Omega_{+1}$, and $\sigma_r^2=1$ gives $\sigma_r\Omega_{+1}=-\Omega_{-1}$.

The Pauli identity gives $\sigma_r\,\boldsymbol\sigma\cdot\mathbf p=-i\partial_r+i\boldsymbol\sigma\cdot\mathbf L/r$. Multiplying by $\sigma_r$ yields $\boldsymbol\sigma\cdot\mathbf p=-i\sigma_r(\partial_r-\boldsymbol\sigma\cdot\mathbf L/r)$. The eigenvalue of $\boldsymbol\sigma\cdot\mathbf L$ is $j(j+1)-l(l+1)-3/4$, which is $0$ for $s_{1/2}$ and $-2$ for $p_{1/2}$, that is $-(1+\kappa)$. Since $\partial_r(P/r)+(1+\kappa)P/r^2=(P'+\kappa P/r)/r$,

$$\boldsymbol\sigma\cdot\mathbf p\,\varphi=\frac{i}{r}\Big(P'+\frac{\kappa P}{r}\Big)\Omega_{-\kappa},\qquad \boldsymbol\sigma\cdot\mathbf p\,\chi=\frac{i\cdot i}{r}\Big(Q'-\frac{\kappa Q}{r}\Big)\Omega_{\kappa}.$$

Inserting these in the two equations and dividing by $c$ gives

$$P'=-\frac{\kappa}{r}P+\Big(2c+\frac{E-V}{c}\Big)Q,\qquad Q'=\frac{\kappa}{r}Q-\frac{E-V}{c}P.\tag{1}$$

The matrix element is $M=\int\rho\,(\varphi_p^\dagger\chi_s+\chi_p^\dagger\varphi_s)\,d^3r$. Both $\varphi_p$ and $\chi_s$ carry $\Omega_{+1}$; both $\chi_p$ and $\varphi_s$ carry $\Omega_{-1}$. Each angular integral is 1, the factor $r^2$ of the volume element cancels the two factors $1/r$, and conjugation turns the $i$ of $\chi_p$ into $-i$:

$$M=i\int_0^\infty\rho\,W\,dr=\frac{i}{4\pi}\Big\langle\frac{W}{r^2}\Big\rangle,\qquad W=P_pQ_s-Q_pP_s,\tag{2}$$

where $\langle\cdot\rangle$ is the average with the normalised weight $4\pi r^2\rho\,dr$. This reduction was confirmed by angular quadrature with explicit four-spinors and $\gamma_5=i\gamma^0\gamma^1\gamma^2\gamma^3$. The operator is a pseudoscalar: it conserves $j$ and $m$ and flips parity, so $s_{1/2}$ couples to $p_{1/2}$ and never to $p_{3/2}$. For real radial functions $M$ is purely imaginary.

## The inner solution

Most of the core electrons sit at $r\sim Z^{-1/3}$ and beyond. Well inside that radius, and outside the nucleus, $V\approx-Z/r$ is much larger than both the valence energy and the screening potential, and both are dropped for now. With $D=r\,d/dr$ and $Z/c=a$, equations (1) multiplied by $r$ become

$$(D+\kappa)P=(2cr+a)Q,\qquad (D-\kappa)Q=-aP.$$

The second gives $P=-(D-\kappa)Q/a$. Substituting it in the first and using $2ca=2Z$ gives $-(D^2-\kappa^2)Q=(2Zr+a^2)Q$, or $D^2Q+(2Zr-\gamma^2)Q=0$ with $\gamma^2=\kappa^2-a^2$. The value of $\gamma$ is the same for $s_{1/2}$ and $p_{1/2}$. Set $x=\sqrt{8Zr}$, so that $D=\tfrac12x\,d/dx$ and $2Zr=x^2/4$. Multiplying by 4,

$$\Big(x\frac{d}{dx}\Big)^2Q+(x^2-4\gamma^2)Q=0,$$

which is Bessel's equation of order $2\gamma$. The regular solution is $Q=CaJ_{2\gamma}(x)$ with a constant $C$. The recurrence $J_\mu'=J_{\mu-1}-\mu J_\mu/x$ gives $DJ_{2\gamma}=\tfrac x2J_{2\gamma-1}-\gamma J_{2\gamma}$, and therefore

$$P=C\Big[(\gamma+\kappa)J_{2\gamma}-\frac x2J_{2\gamma-1}\Big],\qquad Q=Ca\,J_{2\gamma}.\tag{3}$$

In $W$ the two large components enter through their difference, in which everything except $\kappa$ cancels:

$$W=C_sC_p\,aJ_{2\gamma}\big[(\gamma+1)-(\gamma-1)\big]J_{2\gamma}=2a\,C_sC_p\,J_{2\gamma}(x)^2.\tag{4}$$

This is exact for the zero-energy point-Coulomb problem.

## Normalisation

The constants $C$ are fixed by the outer part of the orbit, where almost all the norm lies. The link is the Fermi–Segrè argument. For $r\gg1/Z$ the motion is nonrelativistic and semiclassical, $P=Bp^{-1/2}\cos\Phi$ with $\Phi'=p$. The share of $Q$ in the norm is negligible there, since by (3) $Q^2/P^2\sim4a^2/x^2$. Averaging $\cos^2\Phi$ to $1/2$ gives $1=\tfrac12B^2\int dr/p$. The quantisation rule $\int p\,dr=\pi(n+\text{const})$, differentiated with respect to $E$ with $\partial p/\partial E=1/p$, gives $\int dr/p=\pi\,dn/dE$. With $\omega\equiv dE/dn$,

$$B^2=\frac{2\omega}{\pi}.$$

In the zone $1/Z\ll r\ll Z^{-1/3}$ both descriptions hold. There $p=\sqrt{2Z/r}=4Z/x$, so the squared WKB amplitude is $B^2/p=\omega x/2\pi Z$. In (3) the term $\tfrac x2J_{2\gamma-1}$ dominates at large $x$, and the Bessel function oscillates with squared amplitude $2/\pi x$, so the squared amplitude of $P$ is $C^2(x^2/4)(2/\pi x)=C^2x/2\pi$. Equating the two,

$$C^2=\frac{\omega}{Z}.\tag{5}$$

For a Rydberg series $n=\nu+\delta(E)$ with $\nu=(-2E)^{-1/2}$, and $d\nu/dE=\nu^3$, so

$$\omega=\frac{1}{\nu^3+d\delta/dE}\approx\nu^{-3}.\tag{6}$$

Equation (5) can be tested where exact states exist. For the Dirac–Coulomb ion with $Z=55$, the $ns_{1/2}$ and $np_{1/2}$ states were built from their terminating power series, normalised by exact sums of gamma functions, and $C_sC_p$ was read from the leading power of $r$. With $\omega$ from the exact level formula, $C_sC_p/(\omega/Z)-1$ is $-5.66\times10^{-3}$, $-1.40\times10^{-3}$ and $-3.49\times10^{-4}$ for $n=10,20,40$. The error falls as $1/n^2$, as it should for an approximation that neglects $E$ against $Z^2$.

In such an ion $\omega\approx Z^2/n^3$, so $M\propto Z^4R$ at fixed $n$, with $R$ the relativistic factor derived below. Inserting hydrogenic functions with the full nuclear charge for a neutral atom overestimates $M$ by the ratio of the frequencies, $Z^2\nu^3/n^3$, which grows as $Z^2$ at fixed $n$ and $\nu$ and is of order $10^2$ for the $n=6$ states of cesium. It is screening, which pins $\omega$ near $\nu^{-3}$, that turns $Z^4$ into $Z^2$.

## The relativistic factor

At small $x$, $J_{2\gamma}\approx u\,[1-2Zr/(2\gamma+1)]$ with $u=(x/2)^{2\gamma}/\Gamma(2\gamma+1)=(2Zr)^\gamma/\Gamma(2\gamma+1)$. Keep the leading term and evaluate $W/r^2$ at $r=R_N$, writing $(2ZR_N)^{2\gamma}/R_N^2=(2Z)^2t^{2\gamma-2}$:

$$\frac{1}{4\pi}\frac{|W|}{r^2}\bigg|_{R_N}=\frac{1}{4\pi}\cdot2Z\alpha\cdot\frac{\sqrt{\omega_s\omega_p}}{Z}\cdot4Z^2\cdot\frac{t^{2\gamma-2}}{\Gamma(2\gamma+1)^2}=\frac{\alpha Z^2}{2\pi}\sqrt{\omega_s\omega_p}\;R,$$

$$R=\frac{4\,(2ZR_N)^{2\gamma-2}}{\Gamma(2\gamma+1)^2}.\tag{7}$$

The powers of $Z$ are one from $a$, two from $(2Z)^2$ and minus one from $C_sC_p$. As $a\to0$, $\gamma\to1$ and $\Gamma(3)=2$, so $R\to1$. For small $a$, $2\gamma\approx2-a^2$ and $\ln\Gamma(3-a^2)\approx\ln2-a^2\psi(3)$ with $\psi$ the digamma function, which gives

$$\ln R\approx a^2\big[\ln(1/t)+2\psi(3)\big].$$

The logarithm is the envelope estimate, and $2\psi(3)=1.846$ is the part it missed. A relativistic correction nominally of order $a^2=0.16$ becomes a factor near 3 because the bracket is about 6.2 and it exponentiates. As $R_N\to0$ the factor diverges. A Dirac calculation in which both the nuclear charge and the weak density $\rho$ are points has no limit, and the number it returns is set by the first grid point or the tightest basis function. With a point-charge potential and a finite $\rho$ the element converges, for cesium to about 1.05 times the surface value used in (7). The sensitivity is $d\ln R/d\ln R_N=2\gamma-2=-0.168$ for cesium.

The sign follows from (3). At small $x$, $\tfrac x2J_{2\gamma-1}\approx(x/2)^{2\gamma}/\Gamma(2\gamma)=2\gamma u$, so $P\approx C(\kappa-\gamma)u$ and

$$P_s=-C_s(1+\gamma)u,\quad Q_s=C_sau,\quad P_p=C_p(1-\gamma)u,\quad Q_p=C_pau.\tag{8}$$

If both large components are chosen positive near the origin, then $C_s<0$, $C_p>0$ and $M=-i|M|$.

Evaluating the point-nucleus functions at the nuclear radius gives a closed estimate of $|M|$, with the relativistic factor $R$ of (7) and the normalisation fixed by the valence frequencies. What remains is to average over a finite nucleus, assess the neglected mass term and screening, and compare the formula with direct integration, including the cesium $6s$–$6p_{1/2}$ element.
